# Why precursor rankings can be more accurate than absolute predicted volatilities: a numerical check

```python
"""
Result under test: for predicted sublimation free energies g_i + e_i,
    Var(e_i - e_j) = C_ii + C_jj - 2 C_ij,
so errors shared by similar precursors cancel in their ranking.
Error model: e_i = a*w_i + u_i
  a   relative error of the dispersion strength, shared by all compounds (sd s_a)
  w_i dispersion attraction energy per molecule in the relaxed crystal (eV)
  u_i error specific to compound i (sd s_u, eV)
Vapour pressure: p_i = p0*exp(-g_i/kT), g_i = h_i - T*s_i, h_i = L_i - 2kT,
with L_i the lattice energy; -2kT is the classical rigid-molecule term.
Crystals: fcc lattices of spherical molecules with an exponential-6 potential.
Energies are in eV per molecule.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ndtr

kB = const.k / const.e
T = 400.0
kT = kB * T
p0_torr = const.bar / const.torr
names = ["A", "B", "C"]
depth = np.array([0.140, 0.146, 0.180])       # pair well depth, eV
entropy_k = np.array([25.0, 25.0, 32.0])      # sublimation entropy / k_B
entropy = entropy_k * kB
r_min = 0.85                                  # pair minimum, nm
steep = 14.0                                  # steepness of the repulsion
s_a, s_u = 0.08, 0.02

# ---------- relaxed crystals ----------
axis = np.arange(-16, 17)
ix, iy, iz = np.meshgrid(axis, axis, axis)
n2 = ix**2 + iy**2 + iz**2
keep = ((ix + iy + iz) % 2 == 0) & (n2 > 0) & (n2 <= 256)
shell_n2, shell_count = np.unique(n2[keep], return_counts=True)
shell_r = np.sqrt(shell_n2 / 2.0)             # in nearest-neighbour distances


def lattice_parts(x, eps):
    """Repulsion and attraction per molecule; x = neighbour distance / r_min."""
    r = shell_r * x
    pref = eps / (1 - 6 / steep)
    rep = 0.5 * np.sum(shell_count * pref * 6 / steep * np.exp(steep * (1 - r)))
    att = 0.5 * np.sum(shell_count * pref / r**6)
    return rep, att


def relaxed(eps, strength=1.0):
    """Lattice energy, unscaled attraction and distance at the minimum."""
    def energy(x):
        rep, att = lattice_parts(x, eps)
        return rep - strength * att
    x = minimize_scalar(energy, bounds=(0.88, 1.15), method="bounded",
                        options={"xatol": 1e-10}).x
    return -energy(x), lattice_parts(x, eps)[1], x


crystals = [relaxed(e) for e in depth]
L = np.array([c[0] for c in crystals])
w = np.array([c[1] for c in crystals])
h = L - 2 * kT
g = h - T * entropy
p = p0_torr * np.exp(-g / kT)
assert g[0] < g[1] < g[2]

# The first-order energy error is a*w even though the geometry relaxes.
step = 1e-3
for eps, attraction in zip(depth, w):
    slope = (relaxed(eps, 1 + step)[0] - relaxed(eps, 1 - step)[0]) / (2 * step)
    assert abs(slope / attraction - 1) < 1e-5

# ---------- covariance and variance of differences ----------
C = s_a**2 * np.outer(w, w) + s_u**2 * np.eye(3)
sd = np.sqrt(np.diag(C))
rho = C / np.outer(sd, sd)
pairs = [(0, 1), (1, 2), (0, 2)]
sd_diff = {(i, j): np.sqrt(C[i, i] + C[j, j] - 2 * C[i, j]) for i, j in pairs}
gap = {(i, j): g[j] - g[i] for i, j in pairs}


def enumerate_errors(i, j, shared_states):
    """Exact moments over all states of a discrete error ensemble."""
    rows = []
    for (pa, a), ui, uj in itertools.product(shared_states, (-s_u, s_u), (-s_u, s_u)):
        rows.append((pa / 4, a * w[i] + ui, a * w[j] + uj))
    q, ei, ej = np.array(rows).T
    diff = ei - ej
    cov = np.sum(q * ei * ej) - np.sum(q * ei) * np.sum(q * ej)
    var_diff = np.sum(q * diff**2) - np.sum(q * diff)**2
    return cov, var_diff, np.sum(q * diff**2)


skewed = [(0.8, -0.5 * s_a), (0.2, 2.0 * s_a)]    # mean 0, sd s_a, not Gaussian
for i, j in pairs:
    cov, var_diff, _ = enumerate_errors(i, j, skewed)
    assert np.isclose(cov, C[i, j], rtol=1e-10)
    assert np.isclose(var_diff, sd_diff[i, j]**2, rtol=1e-9)
    floor_form = (sd[i] - sd[j])**2 + 2 * sd[i] * sd[j] * (1 - rho[i, j])
    assert np.isclose(var_diff, floor_form, rtol=1e-9)
    # One fixed method: no covariance, yet the shared error still cancels.
    cov, _, mean_square = enumerate_errors(i, j, [(1.0, s_a)])
    assert abs(cov) < 1e-12
    assert np.isclose(mean_square, (s_a * (w[i] - w[j]))**2 + 2 * s_u**2, rtol=1e-9)

# Threshold for a difference to beat an absolute error, on random distributions.
rng = np.random.default_rng(7)
outcomes = []
for _ in range(2000):
    q = rng.dirichlet(np.ones(6))
    common = rng.normal(size=6)
    x = common + rng.normal(size=6)
    y = rng.uniform(-1, 2) * common + rng.normal(size=6)
    x, y = x - q @ x, y - q @ y
    better = q @ (x - y)**2 < q @ x**2
    assert better == (q @ (x * y) > 0.5 * (q @ y**2))
    outcomes.append(better)
assert 0 < sum(outcomes) < len(outcomes)

# Benchmark rule: pair differences see the spread of errors, not their mean.
bench = s_a * np.linspace(2.0, 2.3, 8) + rng.normal(0, s_u, 8)
pair_ms = np.mean([(x - y)**2 for x, y in itertools.combinations(bench, 2)])
assert np.isclose(pair_ms, 2 * np.var(bench, ddof=1), rtol=1e-10)

# ---------- ranking probabilities by sampling ----------
N = 400000
shared = rng.normal(0, s_a, (N, 1))
errors = shared * w + rng.normal(0, s_u, (N, 3))
control = rng.normal(size=(N, 3)) * sd            # same sizes, no correlation
pred, pred_control = g + errors, g + control
right = {}
right_control = {}
for i, j in pairs:
    right[i, j] = ndtr(gap[i, j] / sd_diff[i, j])
    right_control[i, j] = ndtr(gap[i, j] / np.hypot(sd[i], sd[j]))
    assert abs(np.mean(pred[:, i] < pred[:, j]) - right[i, j]) < 0.004
    assert abs(np.mean(pred_control[:, i] < pred_control[:, j])
               - right_control[i, j]) < 0.004
full = np.mean(np.all(np.diff(pred, axis=1) > 0, axis=1))
full_control = np.mean(np.all(np.diff(pred_control, axis=1) > 0, axis=1))
assert full > full_control + 0.1
miss_abs = 2 * ndtr(-gap[0, 1] / sd[0])
assert abs(np.mean(np.abs(errors[:, 0]) > gap[0, 1]) - miss_abs) < 0.004

# ---------- a fixed shared error, with full relaxation ----------


def g_method(i, strength):
    return relaxed(depth[i], strength)[0] - 2 * kT - T * entropy[i]


strong = np.array([g_method(i, 1 + s_a) for i in range(3)])
p_strong = p0_torr * np.exp(-strong / kT)
flip_linear = -gap[1, 2] / (w[2] - w[1])
flip_relaxed = brentq(lambda f: g_method(2, f) - g_method(1, f), 0.75, 1.0) - 1
# The linear estimate omits the second-order response, of relative size about |a|/2.
assert abs(flip_linear / flip_relaxed - 1) < 0.10

# ---------- source temperature at fixed pressure ----------


def source_temperature(i, error):
    target = np.log(p[0] / p0_torr)
    return brentq(lambda t: -(h[i] + error) / (kB * t) + entropy[i] / kB - target,
                  150, 900)


dT_abs = sd[0] * T / h[0]
dT_diff = sd_diff[0, 1] * T / h[0]
assert np.isclose(source_temperature(0, sd[0]) - T, dT_abs, rtol=1e-6)
true_gap_T = source_temperature(1, 0) - source_temperature(0, 0)
moved_gap_T = (source_temperature(1, sd[0] + sd_diff[0, 1])
               - source_temperature(0, sd[0]))
assert np.isclose(moved_gap_T - true_gap_T, dT_diff, rtol=1e-6)

T_cross = (h[2] - h[1]) / (entropy[2] - entropy[1])


def log_p(i, t):
    return -h[i] / (kB * t) + entropy[i] / kB


assert log_p(1, T_cross - 5) > log_p(2, T_cross - 5)
assert log_p(1, T_cross + 5) < log_p(2, T_cross + 5)

# ---------- sizes of neglected effects ----------
second = strong - g - s_a * w
sd_entropy = np.sqrt(sd_diff[0, 1]**2 + 2 * kT**2)    # 1 k_B error per compound
right_entropy = ndtr(gap[0, 1] / sd_entropy)
noisy = pred[:, :2] + rng.normal(0, kT, (N, 2))
assert abs(np.mean(noisy[:, 0] < noisy[:, 1]) - right_entropy) < 0.004


def mayer(x):
    u = depth[0] / (1 - 6 / steep) * (6 / steep * np.exp(steep * (1 - x)) - x**-6)
    return (np.exp(-u / kT) - 1) * x**2


core = 0.5                                          # hard core below core*r_min
integral = quad(mayer, core, 3, limit=200)[0] + quad(mayer, 3, 40, limit=200)[0]
B2 = -2 * np.pi * (r_min * 1e-9)**3 * (integral - core**3 / 3)
nonideal = B2 * p[0] * const.torr / (const.k * T)
mode = 0.006                                        # lattice phonon energy, eV
half = mode / (2 * kT)
quantum = 6 * kT * (half / np.tanh(half) - 1)
barrier = 1.6                                       # decomposition barrier, eV
rate = const.k * T / const.h * np.exp(-barrier / kT)
lost = 1 - np.exp(-rate * const.day)

# ---------- output ----------
print(f"Temperature {T:.0f} K, kT = {kT:.5f} eV, p0 = {p0_torr:.2f} Torr")
print(f"Potential: r_min = {r_min:.2f} nm, steepness = {steep:.0f}")
print(f"Error inputs: s_a = {100*s_a:.0f} %, s_u = {s_u:.3f} eV")
for i, n in enumerate(names):
    print(f"{n}: well depth {depth[i]:.3f} eV, entropy {entropy_k[i]:.0f} k_B,"
          f" neighbour distance {crystals[i][2]*r_min:.3f} nm")
    print(f"{n}: L = {L[i]:.4f} eV, w = {w[i]:.4f} eV, h = {h[i]:.4f} eV")
    print(f"{n}: g = {g[i]:.4f} eV, p = {p[i]:.4f} Torr")
    print(f"{n}: absolute error sd = {sd[i]:.4f} eV,"
          f" pressure factor {np.exp(sd[i]/kT):.1f}")
for i, j in pairs:
    n = names[i] + names[j]
    print(f"{n}: gap = {gap[i,j]:.4f} eV, true pressure ratio {p[i]/p[j]:.2f},"
          f" w difference {w[j]-w[i]:.4f} eV")
    print(f"{n}: correlation {rho[i,j]:.4f}, difference error sd ="
          f" {sd_diff[i,j]:.4f} eV, ratio factor {np.exp(sd_diff[i,j]/kT):.2f}")
    print(f"{n}: floor |sd_i - sd_j| = {abs(sd[i]-sd[j]):.4f} eV")
    print(f"{n}: P(correct order) = {right[i,j]:.3f},"
          f" with independent errors {right_control[i,j]:.3f}")
print(f"P(all three in order), sampled: {full:.3f}, independent {full_control:.3f}")
print(f"P(|error of A| > AB gap) = {miss_abs:.3f},"
      f" P(AB order wrong) = {1-right[0,1]:.3f}")
print(f"Benchmark of 8 synthetic errors: mean {bench.mean():.4f} eV,"
      f" sd {bench.std(ddof=1):.4f} eV")
print(f"Benchmark rms pair difference = {np.sqrt(pair_ms):.4f} eV")
print(f"Dispersion {100*s_a:.0f} % too strong at fixed sublimation entropy, predicted p of A, B, C ="
      f" {p_strong[0]:.3e}, {p_strong[1]:.3e}, {p_strong[2]:.3e} Torr")
print(f"Same method: p of A too low by factor {p[0]/p_strong[0]:.1f},"
      f" predicted A/B ratio {p_strong[0]/p_strong[1]:.2f}")
print(f"Shared error that flips BC: linear {100*flip_linear:.2f} %,"
      f" relaxed {100*flip_relaxed:.2f} %")
print(f"Source temperature error of A: {dT_abs:.1f} K")
print(f"Error of the AB source-temperature gap: {dT_diff:.1f} K,"
      f" true gap {true_gap_T:.1f} K")
print(f"B and C pressure curves cross at {T_cross:.0f} K")
print(f"Neglected, second-order dispersion response: A {1e3*second[0]:.2f} meV,"
      f" B-A {1e3*(second[1]-second[0]):.2f} meV, C-B {1e3*(second[2]-second[1]):.2f} meV")
print(f"Neglected, independent entropy error of 1 k_B each: AB sd ="
      f" {sd_entropy:.4f} eV, P(correct order) = {right_entropy:.3f}")
print(f"Neglected, gas non-ideality of A: B2*p/kT = {nonideal:.2e}")
print(f"Neglected, quantum correction to the crystal's energy, not its free energy, from lattice modes ({1e3*mode:.0f} meV each):"
      f" {1e3*quantum:.2f} meV per molecule")
print(f"Neglected, decomposition with assumed {barrier:.1f} eV barrier:"
      f" {100*lost:.2f} % per day")
print("done: every assertion held")
```

Printed output:

```
Temperature 400 K, kT = 0.03447 eV, p0 = 750.06 Torr
Potential: r_min = 0.85 nm, steepness = 14
Error inputs: s_a = 8 %, s_u = 0.020 eV
A: well depth 0.140 eV, entropy 25 k_B, neighbour distance 0.827 nm
A: L = 1.1649 eV, w = 2.0798 eV, h = 1.0960 eV
A: g = 0.2343 eV, p = 0.8386 Torr
A: absolute error sd = 0.1676 eV, pressure factor 129.3
B: well depth 0.146 eV, entropy 25 k_B, neighbour distance 0.827 nm
B: L = 1.2149 eV, w = 2.1690 eV, h = 1.1459 eV
B: g = 0.2842 eV, p = 0.1970 Torr
B: absolute error sd = 0.1747 eV, pressure factor 158.7
C: well depth 0.180 eV, entropy 32 k_B, neighbour distance 0.827 nm
C: L = 1.4978 eV, w = 2.6741 eV, h = 1.4288 eV
C: g = 0.3258 eV, p = 0.0589 Torr
C: absolute error sd = 0.2149 eV, pressure factor 509.5
AB: gap = 0.0499 eV, true pressure ratio 4.26, w difference 0.0891 eV
AB: correlation 0.9863, difference error sd = 0.0292 eV, ratio factor 2.33
AB: floor |sd_i - sd_j| = 0.0071 eV
AB: P(correct order) = 0.957, with independent errors 0.582
BC: gap = 0.0416 eV, true pressure ratio 3.35, w difference 0.5051 eV
BC: correlation 0.9891, difference error sd = 0.0493 eV, ratio factor 4.18
BC: floor |sd_i - sd_j| = 0.0402 eV
BC: P(correct order) = 0.801, with independent errors 0.560
AC: gap = 0.0916 eV, true pressure ratio 14.24, w difference 0.5942 eV
AC: correlation 0.9885, difference error sd = 0.0553 eV, ratio factor 4.98
AC: floor |sd_i - sd_j| = 0.0473 eV
AC: P(correct order) = 0.951, with independent errors 0.632
P(all three in order), sampled: 0.763, independent 0.254
P(|error of A| > AB gap) = 0.766, P(AB order wrong) = 0.043
Benchmark of 8 synthetic errors: mean 0.1673 eV, sd 0.0206 eV
Benchmark rms pair difference = 0.0292 eV
Dispersion 8 % too strong at fixed sublimation entropy, predicted p of A, B, C = 5.636e-03, 1.069e-03, 9.479e-05 Torr
Same method: p of A too low by factor 148.8, predicted A/B ratio 5.27
Shared error that flips BC: linear -8.24 %, relaxed -8.57 %
Source temperature error of A: 61.2 K
Error of the AB source-temperature gap: 10.6 K, true gap 18.2 K
B and C pressure curves cross at 469 K
Neglected, second-order dispersion response: A 6.04 meV, B-A 0.26 meV, C-B 1.47 meV
Neglected, independent entropy error of 1 k_B each: AB sd = 0.0568 eV, P(correct order) = 0.810
Neglected, gas non-ideality of A: B2*p/kT = -9.02e-04
Neglected, quantum correction to the crystal's energy, not its free energy, from lattice modes (6 meV each): 0.52 meV per molecule
Neglected, decomposition with assumed 1.6 eV barrier: 0.50 % per day
done: every assertion held
```
